# Edelstein spin density of a Rashba gas from the Boltzmann equation

## A single displaced disc

Take electrons of charge $-e$ ($e>0$) in a plane, with

$$H=\frac{\hbar^2k^2}{2m}+\alpha(k_y\sigma_x-k_x\sigma_y),\qquad \alpha>0 .$$

With $\mathbf k=k(\cos\varphi,\sin\varphi)$ the second term is $\alpha k\,\hat{\mathbf n}\cdot\boldsymbol\sigma$, where $\hat{\mathbf n}=(\sin\varphi,-\cos\varphi,0)$. The two branches $\lambda=\pm1$ therefore have

$$E_\lambda=\frac{\hbar^2k^2}{2m}+\lambda\alpha k,\qquad \langle\boldsymbol\sigma\rangle_\lambda=\lambda\hat{\mathbf n}.$$

They cross at $k=0$, which is the zero of energy. Define $k_R=m\alpha/\hbar^2$ and $E_R=\hbar^2k_R^2/2m$.

Put the Fermi energy at the crossing, $E_F=0$, at zero temperature. The upper branch is empty. The lower branch is filled where $\hbar^2k^2/2m<\alpha k$, a disc of radius $2k_R$. A field $E$ along $+x$ pushes electrons towards $-x$. If an electron keeps its momentum gain for a time $\tau$, the disc is displaced by $-\delta k$ along $x$, with $\delta k=eE\tau/\hbar$. To first order its edge at angle $\varphi$ moves outward by $-\delta k\cos\varphi$, so states are gained on the left and lost on the right. On this branch $\langle\sigma_y\rangle=+\cos\varphi$. The spin per area is then

$$S_y=\frac{\hbar}{2}\int_0^{2\pi}\frac{2k_R\,d\varphi}{4\pi^2}\,\cos\varphi\,(-\delta k\cos\varphi)=-\frac{\hbar k_R\,\delta k}{4\pi}. \tag{1}$$

If $E_F$ is raised, the lower disc grows, but an upper disc of opposite spin appears. Equation (1) survives if the two radii keep the difference $2k_R$. The first derivation shows that they do.

## First derivation: populations on the Fermi circles

Let $f_\lambda(\mathbf k)$ be the occupation of each branch. The force is $\hbar\dot k_x=-eE$. With one constant relaxation time $\tau$ for both branches, the steady Boltzmann equation is

$$-\frac{eE}{\hbar}\frac{\partial f_\lambda}{\partial k_x}=-\frac{f_\lambda-f^0_\lambda}{\tau}.$$

To first order in $E$ the derivative may be taken of the equilibrium function:

$$\delta f_\lambda=\delta k\,\frac{\partial f^0_\lambda}{\partial k_x}=\delta k\,\frac{df^0}{dE}\,\hbar v_\lambda\cos\varphi,\qquad \hbar v_\lambda=\frac{dE_\lambda}{dk}=\frac{\hbar^2k}{m}+\lambda\alpha. \tag{2}$$

At zero temperature $df^0/dE=-\delta(E-E_F)$. Since $\langle\sigma_y\rangle_\lambda=-\lambda\cos\varphi$, the two minus signs cancel:

$$S_y=\frac{\hbar\,\delta k}{2}\sum_\lambda\lambda\int\frac{k\,dk\,d\varphi}{4\pi^2}\cos^2\!\varphi\;\hbar v_\lambda\,\delta(E_\lambda-E_F).$$

The angular integral is $\pi$. The radial delta function gives $1/|\hbar v_\lambda|$ at each Fermi circle, so the speed cancels and its sign remains:

$$S_y=\frac{\hbar\,\delta k}{8\pi}\sum_{\rm circles}\lambda\,k\,\mathrm{sgn}(v_\lambda). \tag{3}$$

The radii solve $k^2+2\lambda k_Rk-2mE_F/\hbar^2=0$, that is,

$$k=-\lambda k_R\pm K,\qquad K=\sqrt{k_R^2+2mE_F/\hbar^2}=k_R\sqrt{1+E_F/E_R}.$$

**Both branches occupied, $E_F>0$.** Here $K>k_R$, and each branch has one positive root, $k_\pm=K\mp k_R$. Both have radial velocity $v=\hbar(k_\lambda+\lambda k_R)/m=\hbar K/m>0$. The sum in (3) is $k_+-k_-=-2k_R$, hence

$$\boxed{S_y=-\frac{\hbar k_R\,\delta k}{4\pi}=-\frac{m\alpha eE\tau}{4\pi\hbar^2}}\qquad(E_F\ge0). \tag{4}$$

The Fermi energy enters both radii through $K$ and drops out of their difference.

**Lower branch alone, $-E_R<E_F<0$.** Now $K<k_R$. The upper branch has no positive root, and the lower has two, $k_R\pm K$, with velocities $\pm\hbar K/m$. The filled region is a ring whose inner edge counts with the opposite sign:

$$S_y=-\frac{\hbar\,\delta k}{8\pi}\big[(k_R+K)-(k_R-K)\big]=-\frac{\hbar k_R\,\delta k}{4\pi}\sqrt{1+\frac{E_F}{E_R}}. \tag{5}$$

The magnitude rises from zero at the band bottom and joins (4) at the crossing. Diagonalizing $H$ on a grid of $\mathbf k$ at low temperature gives 0.7066 of the saturated value at $E_F=-E_R/2$, where (5) gives $1/\sqrt2=0.7071$. At $E_F=2E_R$ and $6E_R$ the grid gives 1.0000.

**Temperature.** A Fermi function is a superposition of sharp steps at energies $E'$ with weight $-df^0/dE'$, and (2) is linear in $f^0$. The thermal result is therefore the average of (4) and (5) with that weight. Let $g(E)$ be $S_y$ divided by (4). Integrating by parts, with $g(-E_R)=0$ and $f^0(\infty)=0$, gives $\int f^0g'\,dE$. Since $g'$ vanishes above the crossing, and $g=u$ with $E=E_R(u^2-1)$ below it, the missing fraction is

$$1-\frac{S_y(T)}{S_y(0)}=\int_0^1\big[1-f^0\big(E_R(u^2-1)\big)\big]du. \tag{6}$$

Here $S_y(0)$ is the saturated value. For chemical potential $\mu\gg k_BT$ the loss is exponentially small, because it counts empty states at or below the crossing.

## Second derivation: precessing spins

The first route assigns each electron to a branch. The second keeps the full $2\times2$ density matrix at each $\mathbf k$, written $\rho=N/2+\mathbf s\cdot\boldsymbol\sigma$, so that $\mathbf s$ is the spin in units of $\hbar$. Write the spin-orbit term as $\tfrac12\hbar\boldsymbol\Omega\cdot\boldsymbol\sigma$, with $\boldsymbol\Omega=(2\alpha k/\hbar)\hat{\mathbf n}$. From $\dot\rho=-(i/\hbar)[H,\rho]$ and $[\boldsymbol\Omega\cdot\boldsymbol\sigma,\mathbf s\cdot\boldsymbol\sigma]=2i(\boldsymbol\Omega\times\mathbf s)\cdot\boldsymbol\sigma$ follows $\dot{\mathbf s}=\boldsymbol\Omega\times\mathbf s$. Add the field, and let every component relax to equilibrium with the same $\tau$:

$$-\frac{eE}{\hbar}\frac{\partial\mathbf s}{\partial k_x}=\boldsymbol\Omega\times\mathbf s-\frac{\mathbf s-\mathbf s^0}{\tau}.$$

The equilibrium spin $\mathbf s^0=\tfrac12(f^0_+-f^0_-)\hat{\mathbf n}$ is parallel to $\boldsymbol\Omega$ and does not precess. To first order in $E$,

$$\delta\mathbf s-\tau\boldsymbol\Omega\times\delta\mathbf s=\mathbf D,\qquad \mathbf D=\delta k\,\frac{\partial\mathbf s^0}{\partial k_x}. \tag{7}$$

Split $\mathbf D$ into parts along and across $\hat{\mathbf n}$. Because $\hat{\mathbf n}$ has unit length, its derivative is perpendicular to it:

$$\mathbf D_\parallel=\frac{\delta k}{2}\hat{\mathbf n}\,\frac{\partial(f^0_+-f^0_-)}{\partial k_x},\qquad \mathbf D_\perp=\frac{\delta k}{2}(f^0_+-f^0_-)\frac{\partial\hat{\mathbf n}}{\partial k_x}.$$

The first is the Boltzmann response of the populations. The second is a coherence between branches, made because the field carries an electron to a place where the spin axis points elsewhere. Equation (7) is solved by

$$\delta\mathbf s=\mathbf D_\parallel+\frac{\mathbf D_\perp+\tau\boldsymbol\Omega\times\mathbf D_\perp}{1+\Omega^2\tau^2},$$

as substitution with $\boldsymbol\Omega\times(\boldsymbol\Omega\times\mathbf D_\perp)=-\Omega^2\mathbf D_\perp$ confirms. The term $\boldsymbol\Omega\times\mathbf D_\perp$ points along $z$ and does not enter $S_y$.

Take $T=0$ and $E_F>0$. Then $f^0_+-f^0_-$ is $-1$ in the shell $k_+<k<k_-$ and zero elsewhere: inside $k_+$ the spins of the two branches cancel. Since $\mathbf D$ is a derivative of a function that vanishes outside a bounded region, $\int\mathbf D\,d^2k=0$. The integral of $\mathbf D_\parallel$ is thus minus that of $\mathbf D_\perp$, and

$$\frac{S_y}{\hbar}=-\int\frac{d^2k}{4\pi^2}\,D_{\perp,y}\,\frac{\Omega^2\tau^2}{1+\Omega^2\tau^2}. \tag{8}$$

At fixed $k$, $\partial/\partial k_x$ acts on the angle as $-(\sin\varphi/k)\,\partial/\partial\varphi$, and $\partial n_y/\partial\varphi=\sin\varphi$. In the shell $D_{\perp,y}=+\delta k\sin^2\!\varphi/(2k)$. The $1/k$ cancels the $k$ of the area element. With $b=2\alpha\tau/\hbar$, so that $\Omega\tau=bk$,

$$\frac{S_y}{\hbar}=-\frac{\delta k}{8\pi}\int_{k_+}^{k_-}\frac{b^2k^2}{1+b^2k^2}\,dk
=-\frac{\delta k}{8\pi}\left[2k_R-\frac{\arctan bk_--\arctan bk_+}{b}\right]. \tag{9}$$

For $bk_+\gg1$, many radians of precession per relaxation time, the integrand is 1 and (9) becomes (4). The spin density is now read from the width of the shell, which is $2k_R$ for any $E_F>0$.

In the opposite limit, $bk_-\ll1$, the integrand is $b^2k^2$. Using $k_-^3-k_+^3=6K^2k_R+2k_R^3$,

$$\frac{S_y}{\hbar}\simeq-\frac{\delta k\,b^2k_R}{4\pi}\left(K^2+\frac{k_R^2}{3}\right).$$

This is small and grows with $E_F$. In this relaxation model the independence of Fermi energy requires resolved branches as well as occupied ones. The suppression comes from the assumed rule, which lets scattering destroy spin at the rate $1/\tau$. It should not be carried over to impurities that conserve spin.

## What each derivation assumes

The first derivation assumes that populations suffice, which needs a splitting $2\alpha k$ well above $\hbar/\tau$. The second drops that condition, but it needs a rule for the decay of coherences, here the same $\tau$. Both assume a uniform weak field, independent electrons and a constant $\tau$. The last assumption sets the prefactor.

**Point scatterers.** Consider weak, random, point-like impurities that do not act on spin, with resolved branches. Scattering from $\lambda,\varphi$ to $\lambda',\varphi'$ carries the spinor overlap $\tfrac12[1+\lambda\lambda'\cos(\varphi-\varphi')]$. The final density of states is proportional to $k_{\lambda'}/K$. Let $\tau$ be the lifetime of a state, and replace $v\tau$ in $\delta f$ by an unknown length $a_\lambda$. The balance of scattering out and in reads

$$v\cos\varphi=\frac1\tau\sum_{\lambda'}\frac{k_{\lambda'}}{K}\int\frac{d\varphi'}{2\pi}\,\frac{1+\lambda\lambda'\cos(\varphi-\varphi')}{2}\,\big(a_\lambda\cos\varphi-a_{\lambda'}\cos\varphi'\big).$$

The outgoing part is $a_\lambda\cos\varphi/\tau$, because $k_++k_-=2K$. In the incoming part the angular average of $\cos(\varphi-\varphi')\cos\varphi'$ is $\tfrac12\cos\varphi$, so

$$v\tau=a_\lambda-\frac{\lambda}{4}\sum_{\lambda'}\lambda'\frac{k_{\lambda'}}{K}a_{\lambda'}.$$

The solution is $a_\lambda=\hbar k_\lambda\tau/m$. Indeed $\sum\lambda'k_{\lambda'}^2/K=(k_+^2-k_-^2)/K=-4k_R$, and the right side becomes $\hbar(k_\lambda+\lambda k_R)\tau/m=v\tau$. Compared with constant $\tau$, each circle has gained a factor $k_\lambda/K$. The sum in (3) changes from $-2k_R$ to $-4k_R$, and $S_y$ doubles. It is still independent of $E_F$ at fixed $\tau$. For these spin-conserving impurities a full linear-response calculation gives the same doubled value even when the branches are not resolved, provided $E_F$ is far above both $\hbar/\tau$ and $E_R$. Solving the balance numerically on both circles gives the ratio 2.0000 at $E_F=2E_R$ and at $6E_R$.

**Fixed field or fixed current.** For constant $\tau$ and $E_F>0$ the density is $n=(k_+^2+k_-^2)/4\pi=(K^2+k_R^2)/2\pi$. The current follows from (2), with charge $-e$ and velocity $v\cos\varphi$:

$$j=\frac{e^2E\tau}{4\pi\hbar}\sum_\lambda k_\lambda v=\frac{e^2E\tau K^2}{2\pi m},\qquad \frac{S_y}{j}=-\frac{mk_R}{2eK^2}.$$

At fixed current the spin density therefore falls as the Fermi energy rises. Equation (4) is a statement at fixed $E\tau$.

**Other band terms.** For resolved branches (8) reduces to $S_y=-\hbar\int D_{\perp,y}\,d^2k/4\pi^2$, so the shell width and the turning of the spin axis decide the answer. Add a Dresselhaus term $\beta(k_x\sigma_x-k_y\sigma_y)$ with $|\beta|<\alpha$. The spin-orbit vector per unit $k$ is $\mathbf w=(\alpha\sin\varphi+\beta\cos\varphi,\,-\alpha\cos\varphi-\beta\sin\varphi)$, the width is $2mw/\hbar^2$, and $\hat{\mathbf n}=\mathbf w/w$ turns at the rate $(\alpha^2-\beta^2)/w^2$. Hence $\partial n_y/\partial\varphi=w_x(\alpha^2-\beta^2)/w^3$, and relative to (4)

$$\frac{S_y(\beta)}{S_y(0)}=\frac{\alpha^2-\beta^2}{\pi\alpha}\int_0^{2\pi}\frac{\sin\varphi\,(\alpha\sin\varphi+\beta\cos\varphi)}{w^2}\,d\varphi .$$

Here $w^2=\alpha^2+\beta^2+2\alpha\beta\sin2\varphi$. The numerator equals $(w^2+\alpha^2-\beta^2)/4\alpha-\tfrac12\alpha\cos2\varphi$, and the last term integrates to zero by the symmetry $\varphi\to\pi/2-\varphi$. With $\int d\varphi/w^2=2\pi/(\alpha^2-\beta^2)$ the integral is $\pi/\alpha$, so the ratio is $1-\beta^2/\alpha^2$. The grid calculation gives 0.7500 at $\beta=\alpha/2$.

In a nonparabolic isotropic band the width is, to first order in $\alpha$, $2\alpha k/\hbar v=2\alpha m(E_F)/\hbar^2$, where $m(E)=\hbar k/v$. For the two-band form $E(1+E/E_g)=\hbar^2k^2/2m$, differentiation gives $m(E)=m(1+2E/E_g)$. At fixed $\alpha$ and $\tau$ this brings back a dependence on Fermi energy.

## An InGaAs-type quantum well

Take rough typical values: $m=0.05\,m_e$, $\alpha=10$ meV nm, $n=10^{12}$ cm$^{-2}$, and $e\tau/m=50\,000$ cm²/Vs, which describes a clean sample at low temperature. The field is 1 V/cm and the temperature 4 K. Then $\hbar^2/m=1524$ meV nm², $\tau=1.42$ ps and $\hbar/\tau=0.463$ meV. The force $eE$ is $10^{-4}$ meV/nm, so

$$k_R=\frac{10}{1524}=0.00656\ \text{nm}^{-1},\qquad \delta k=\frac{10^{-4}}{0.463}=2.16\times10^{-4}\ \text{nm}^{-1},$$

$$\frac{S_y}{\hbar}=-\frac{0.00656\times2.16\times10^{-4}}{4\pi}\ \text{nm}^{-2}=-1.13\times10^{7}\ \text{cm}^{-2}.$$

This is $-0.11\,\hbar$ per µm², a spin polarization $2S_y/\hbar n$ of $-2.3\times10^{-5}$. The current is 0.80 A/m. With $E_F=47.8$ meV both branches are occupied; the crossing is reached at $1.4\times10^9$ cm$^{-2}$. There the regime of (5) would be blurred, since $E_R=0.033$ meV is below both $\hbar/\tau$ and $k_BT=0.345$ meV.

With $\alpha$, $\tau$ and field held fixed, densities of $0.5$, $1$ and $2\times10^{12}$ cm$^{-2}$ give, for a parabolic band, Fermi energies of 24, 48 and 96 meV and the same $S_y$. The ratio $S_y/\hbar j$ falls in magnitude from $2.8$ to $1.4$ to $0.7\times10^7$ cm$^{-2}$ per A/m. A constant spin density should not be expected from a gate sweep of a real well. The gate can also change $\alpha$ and $\tau$, and the band is not parabolic: with a two-band gap of 600 meV, $S_y$ relative to (4) rises from 1.08 to 1.28 over these densities even at fixed $\alpha$ and $\tau$.

The assumption most open to doubt in a real well is the constant $\tau$: point-like disorder would double the result at the same lifetime. Smoother disorder needs its own collision integral, which is not computed here. The other corrections, each taken alone and relative to (4), are smaller at 4 K. A band gap of roughly 600 meV gives $+15\%$, a Dresselhaus coupling of roughly 2 meV nm gives $-4\%$, and interband coherence gives $-0.85\%$, with 10.8 rad of precession per $\tau$. The last two figures belong to the constant-$\tau$ model. With point scatterers neither change appears in $S_y$, but the Dresselhaus term then adds a spin component along $x$ of one fifth the size of $S_y$. For a parabolic band, constant $\tau$ and electrons held at the lattice temperature, terms beyond first order in the field change $S_y$ by less than one part in a million. An electron takes up 0.05 meV from the field in 1 ns. If energy is lost to the lattice in about that time, this is the excess energy per electron in the steady state. The thermal energy of a degenerate two-dimensional gas is only $\pi^2(k_BT)^2/6E_F$ per electron, or 0.004 meV at 4 K, so the electrons would warm to about 15 K. In the nonparabolic band this heating, itself of second order in the field, lowers the magnitude of $S_y$ by about two parts in $10^5$ at fixed $\alpha$ and $\tau$. Thermal smearing is negligible at either temperature. It removes 0.07% at 77 K and 16% at 300 K for the same density and $\tau$; the shorter $\tau$ of a warm sample would reduce $S_y$ further, in proportion while the branches stay resolved. In the constant-$\tau$ density-matrix model the fall is faster once they blur: at 300 K and $e\tau/m=10\,000$ cm²/Vs, with about 2 rad of precession per $\tau$, interband coherence removes another 22%.

## Values computed for the example and the checks

```
MODEL TESTS (diagonalization on a k grid)
EF/ER = -0.50: S_y / saturated value = 0.7066
EF/ER =  2.00: S_y / saturated value = 1.0000
EF/ER =  6.00: S_y / saturated value = 1.0000
kT = 0.6 ER, mu = ER: grid 0.9349, formula 0.9349
beta/alpha = 0.5: S_y / pure Rashba value = 0.7500
point scatterers / constant tau, EF/ER = 2: 2.0000
point scatterers / constant tau, EF/ER = 6: 2.0000
EXAMPLE INPUTS (rough typical InGaAs-type well)
mass = 0.05 m_e, alpha = 10.0 meV nm
density = 1.0e+12 cm^-2, e tau/m = 50000 cm^2/Vs
field = 1.0 V/cm, temperature = 4.0 K
EXAMPLE RESULTS
hbar^2/m = 1524.0 meV nm^2
tau = 1.421 ps, hbar/tau = 0.463 meV
kR = 0.00656 1/nm, ER = 0.0328 meV
shift dk = 2.159e-04 1/nm
EF = 47.81 meV, k+ = 0.24402 1/nm, k- = 0.25714 1/nm
density at which EF = 0: 1.37e+09 cm^-2
S_y = -1.128e+07 hbar/cm^2 = -0.1128 hbar/um^2
polarization 2 S_y/(hbar n) = -2.255e-05
current = 0.8005 A/m, current/Drude = 0.99931
DENSITY SCAN: n (cm^-2), EF (meV), k- minus k+ (1/nm),
  S_y (hbar/cm^2), S_y/j (hbar/cm^2 per A/m)
  5.0e+11   23.87 0.01312 -1.128e+07 -2.819e+07
  1.0e+12   47.81 0.01312 -1.128e+07 -1.409e+07
  2.0e+12   95.69 0.01312 -1.128e+07 -7.040e+06
NEGLECTED EFFECTS for this well
spin splitting 2 alpha kF = 5.01 meV
precession angle per tau = 10.83 rad
interband coherence: S_y changes by -0.85 %
Dresselhaus beta = 2.0 meV nm: -4.0 %
nonparabolic band, gap 600 meV: EF = 44.57 meV, +14.9 %
beyond first order in field: relative change 5.6e-07
T = 4 K: kT = 0.345 meV, mu = 47.81 meV, lost fraction = 5.40e-61
T = 77 K: kT = 6.635 meV, mu = 47.81 meV, lost fraction = 7.40e-04
T = 300 K: kT = 25.852 meV, mu = 43.39 meV, lost fraction = 1.57e-01
energy taken up per electron in 1 ns = 0.050 meV
```
